**Chebyshev unfolding of a million-site alloy**

The program computes the unfolded spectral function A(k,E) = ⟨k|δ(E−H)|k⟩ from moments μₙ = ⟨k|Tₙ(X)|k⟩. Here |k⟩ is a primitive Bloch vector, H the supercell Hamiltonian and X = (H − centre)/half-width. It asserts that the moments agree with dense diagonalization of a 216-site cell, and that the kernel width and squared-kernel integral agree with quadrature. It also asserts the first finite-cell deviation on small rings, the response of Tₙ to a change of one site energy, and the low moments of the million-site alloy. Ensembles at the L point give a variance that falls with the number of sites to the power −1.06, while a single-site start shows almost no such fall. The measured noise factors are 1.47 and 0.82 against leading-order values of 2 and 1, inside the asserted tolerance of 35 %. With 256 moments the L line is about 0.26 eV wide, whereas the Γ line is still limited by the kernel. The last lines size species-dependent hopping, thermal disorder, spin–orbit splitting and sp–d repulsion, partly from rough inputs.

## Numerical verification

```python
# RESULT UNDER TEST
# The unfolded spectral function A(k,E) = sum_J |<k|psi_J>|^2 delta(E-E_J) of an
# alloy supercell equals <k|delta(E-H)|k>, and follows from Chebyshev moments
# mu_n = <k|T_n((H-centre)/half)|k> without diagonalization. At fixed number of
# moments its variance over alloy configurations falls as 1/(number of sites).
# Model: one orbital per fcc site, random site energies (Ag: 0, Pd: SPLIT),
# nearest-neighbour hopping HOP, periodic cell of L^3 primitive cells.
# Arrays have shape (samples, L, L, L); energies in eV, A in 1/eV.
import itertools
import time
import numpy as np
from scipy import constants as const

X_PD, SPLIT, HOP, LATTICE_NM = 0.30, 2.0, -0.20, 0.40
PRIMITIVE = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])  # unit: cubic constant
rng = np.random.default_rng(2718)


def spectral_window(amp_max=1.0):
    """Half-width and centre of an interval that holds every alloy spectrum."""
    low = 12 * HOP * amp_max**2
    high = SPLIT - 4 * HOP * amp_max**2
    return 0.505 * (high - low), 0.5 * (high + low)


HALF, CENTRE = spectral_window()


def add_shifted(out, v, axis, forward):
    """out(r) += v(r+e) if forward, else out(r) += v(r-e), periodic."""
    pre = (slice(None),) * axis
    head, tail = pre + (slice(None, -1),), pre + (slice(1, None),)
    first, last = pre + (slice(0, 1),), pre + (slice(-1, None),)
    if forward:
        np.add(out[head], v[tail], out=out[head])
        np.add(out[last], v[first], out=out[last])
    else:
        np.add(out[tail], v[head], out=out[tail])
        np.add(out[first], v[last], out=out[first])


def pair_sum(v, scratch, out):
    """out = (sum over the 12 fcc neighbours) + 4 v, as a product of two sums."""
    np.copyto(scratch, v)
    for axis in (1, 2, 3):
        add_shifted(scratch, v, axis, True)
    np.copyto(out, scratch)
    for axis in (1, 2, 3):
        add_shifted(out, scratch, axis, False)


def dot(u, v):
    s = u.shape[0]
    return np.einsum('si,si->s', u.reshape(s, -1).conj(), v.reshape(s, -1)).real


def chebyshev_moments(onsite, start, count, half=HALF, centre=CENTRE, amp=None):
    """Moments 0..count-1 from count/2 products; hopping is HOP*amp_i*amp_j."""
    amp_sq = 1.0 if amp is None else amp**2
    diag = 2 * (onsite - 4 * HOP * amp_sq - centre) / half
    scratch, new, cur = (np.empty_like(start) for _ in range(3))
    prev = start.copy()

    def twice_h(v, out):
        pair_sum(v if amp is None else v * amp, scratch, out)
        if amp is not None:
            out *= amp
        out *= 2 * HOP / half
        np.multiply(diag, v, out=scratch)
        out += scratch

    twice_h(prev, cur)
    cur *= 0.5
    mu = np.empty((start.shape[0], count))
    mu[:, 0], mu[:, 1] = dot(prev, prev), dot(prev, cur)
    for n in range(1, count // 2):
        mu[:, 2 * n] = 2 * dot(cur, cur) - mu[:, 0]
        twice_h(cur, new)
        new -= prev
        mu[:, 2 * n + 1] = 2 * dot(new, cur) - mu[:, 1]
        prev, cur, new = cur, new, prev
    return mu


def plane_wave(size, index, samples=1):
    """Bloch vector with phases 2 pi index/size along the primitive axes."""
    n = np.arange(size)
    p = [np.exp(2j * np.pi * m * n / size) for m in index]
    w = p[0][:, None, None] * p[1][None, :, None] * p[2][None, None, :]
    if np.abs(w.imag).max() < 1e-9:
        w = w.real
    return np.repeat(w[None] / size**1.5, samples, axis=0)


def alloy(size, samples=1):
    return SPLIT * (rng.random((samples, size, size, size)) < X_PD)


def jackson(count):
    n, q = np.arange(count), np.pi / (count + 1)
    return ((count - n + 1) * np.cos(q * n) + np.sin(q * n) / np.tan(q)) / (count + 1)


def spectrum(mu, energy, half=HALF, centre=CENTRE):
    count = mu.shape[1]
    theta = np.arccos((energy - centre) / half)
    coef = 2 * mu * jackson(count)
    coef[:, 0] *= 0.5
    return coef @ np.cos(np.outer(np.arange(count), theta)) / (np.pi * half * np.sin(theta))


def kernel_rms(energy, count):
    y, g = (energy - CENTRE) / HALF, jackson(count)
    return HALF * np.sqrt((1 - g[2]) / 2 + y**2 * (1 + g[2] - 2 * g[1]))


def kernel_square(energy, count):
    y, g = (energy - CENTRE) / HALF, jackson(count)
    return (1 + 2 * np.sum(g[1:]**2)) / (2 * np.pi * HALF * np.sqrt(1 - y**2))


def peak_and_fwhm(energy, a):
    top = int(np.argmax(a))
    level = a[top] / 2
    i = top
    while a[i] > level:
        i -= 1
    j = top
    while a[j] > level:
        j += 1
    left = energy[i] + (level - a[i]) / (a[i + 1] - a[i]) * (energy[i + 1] - energy[i])
    right = energy[j - 1] + (a[j - 1] - level) / (a[j - 1] - a[j]) * (energy[j] - energy[j - 1])
    return energy[top], right - left


# --- Dense diagonalization with neighbours found from Cartesian distances -------
hops = [h for h in itertools.product((-1, 0, 1), repeat=3)
        if abs(np.sum((np.array(h) @ PRIMITIVE)**2) - 0.5) < 1e-12]
assert len(hops) == 12
size = 6
sites = np.array(list(itertools.product(range(size), repeat=3)))
adjacency = np.zeros((size**3, size**3))
for h in hops:
    target = (sites + h) % size
    adjacency[np.arange(size**3), target @ np.array([size**2, size, 1])] += 1
AMP_RATIO = np.sqrt(1.5)  # rough: Pd-Pd hopping 1.5 times Ag-Ag hopping
AMP_AG = 1 / (1 - X_PD + X_PD * AMP_RATIO)
AMP_PD = AMP_AG * AMP_RATIO
WIDE_HALF, WIDE_CENTRE = spectral_window(AMP_PD)
small = alloy(size)
wave = plane_wave(size, (1, 2, 4))
worst = 0.0
for amp in (None, np.where(small > 0, AMP_PD, AMP_AG)):
    flat = np.ones(size**3) if amp is None else amp.ravel()
    dense = np.diag(small.ravel()) + HOP * adjacency * np.outer(flat, flat)
    levels, states = np.linalg.eigh(dense)
    weights = np.abs(states.T @ wave.ravel().conj())**2
    angles = np.arccos((levels - WIDE_CENTRE) / WIDE_HALF)
    direct = np.cos(np.outer(np.arange(128), angles)) @ weights
    recursed = chebyshev_moments(small, wave, 128, WIDE_HALF, WIDE_CENTRE, amp)[0]
    worst = max(worst, np.abs(direct - recursed).max())
assert worst < 1e-10

# --- Clean crystal: dispersion, kernel width and kernel square by quadrature ----
index, size = (1, 3, 4), 10
k_cart = np.linalg.solve(PRIMITIVE, 2 * np.pi * np.array(index) / size)
c = np.cos(k_cart / 2)
band = 4 * HOP * (c[0] * c[1] + c[1] * c[2] + c[2] * c[0])
clean = chebyshev_moments(np.zeros((1, size, size, size)), plane_wave(size, index), 256)
angle = np.arccos((band - CENTRE) / HALF)
assert np.abs(clean[0] - np.cos(np.arange(256) * angle)).max() < 1e-10
nodes = np.pi * (np.arange(2000) + 0.5) / 2000
e_node = CENTRE + HALF * np.cos(nodes)
measure = np.pi / 2000 * HALF * np.sin(nodes)
peak = spectrum(clean, e_node)[0]
assert peak.min() > -1e-9 and abs(np.sum(peak * measure) - 1) < 1e-10
rms = np.sqrt(np.sum(peak * measure * (e_node - band)**2))
assert abs(rms / kernel_rms(band, 256) - 1) < 1e-6
assert abs(rms / (np.pi * HALF * np.sin(angle) / 256) - 1) < 0.02
assert abs(np.sum(peak**2 * measure) / kernel_square(band, 256) - 1) < 0.02


# --- Finite cell: exhaustive average over all binary rings ----------------------
def ring_mean(length, count, hop=0.2, split=0.5):
    bits = np.array(list(itertools.product((0, 1), repeat=length)))
    prob = np.prod(np.where(bits == 1, X_PD, 1 - X_PD), axis=1)
    w = np.exp(0.5j * np.pi * np.arange(length)) / np.sqrt(length)

    def apply(v):
        return split * bits * v + hop * (np.roll(v, 1, 1) + np.roll(v, -1, 1))
    prev = np.tile(w, (len(bits), 1))
    cur = apply(prev)
    means = [1.0]
    for _ in range(1, count):
        means.append(prob @ (cur @ w.conj()).real)
        prev, cur = cur, 2 * apply(cur) - prev
    return np.array(means)


ring_gap = ring_mean(4, 7) - ring_mean(8, 7)
first_gap = 2**5 * 0.2**4 * 2 * X_PD * (1 - X_PD) * 0.5**2
assert np.abs(ring_gap[:6]).max() < 1e-13 and abs(ring_gap[6] - first_gap) < 1e-13


# --- Response of T_n to a change of one site energy -----------------------------
def matrix_chain(mat, first, count):
    chain = [np.eye(len(mat)), first]
    while len(chain) < count:
        chain.append(2 * mat @ chain[-1] - chain[-2])
    return chain


mat_a = rng.normal(size=(8, 8))
mat_a = (mat_a + mat_a.T) / 12
change = np.zeros((8, 8))
change[3, 3] = 0.3
mat_b = mat_a - change
t_a, t_b = matrix_chain(mat_a, mat_a, 8), matrix_chain(mat_b, mat_b, 8)
u_a = matrix_chain(mat_a, 2 * mat_a, 8)
series = sum((1 if m == 0 else 2) * u_a[6 - m] @ change @ t_b[m] for m in range(7))
assert np.abs(t_a[7] - t_b[7] - series).max() < 1e-10


def ball(m):
    """Number of fcc sites within m hops."""
    return (2 * m + 1) * (5 * m * m + 5 * m + 3) // 3


reach = np.zeros((1, 12, 12, 12))
reach[0, 0, 0, 0] = 1
for m in range(1, 5):
    grown, scratch = np.empty_like(reach), np.empty_like(reach)
    pair_sum(reach, scratch, grown)
    reach = grown
    assert np.count_nonzero(reach) == ball(m)


def response_bound(n):
    return sum((1 if m == 0 else 2) * (n - m) * np.sqrt(ball(n - 1 - m) * ball(m))
               for m in range(n))


# --- Self-averaging at the L point, and its absence for a single-site start -----
grid = np.linspace(CENTRE - 0.98 * HALF, CENTRE + 0.98 * HALF, 401)
SAMPLES = 60
cell_sizes = np.array([8, 16, 24])
noise = []
for size in cell_sizes:
    mu = chebyshev_moments(alloy(size, SAMPLES), plane_wave(size, (size // 2,) * 3, SAMPLES), 64)
    curves = spectrum(mu, grid)
    noise.append(curves.var(axis=0, ddof=1).mean())
    for n in range(2, 11):
        limit = X_PD * (1 - X_PD) * (SPLIT / HALF * response_bound(n))**2 / size**3
        assert mu[:, n].var(ddof=1) < limit
reference = curves.mean(axis=0)
slope = np.polyfit(np.log(cell_sizes**3.0), np.log(noise), 1)[0]
assert abs(slope + 1) < 0.15
local_noise = []
for size in (8, 16):
    point = np.zeros((SAMPLES, size, size, size))
    point[:, 0, 0, 0] = 1
    mu = chebyshev_moments(alloy(size, SAMPLES), point, 64)
    local_noise.append(spectrum(mu, grid).var(axis=0, ddof=1).mean())
local_ratio = local_noise[1] / local_noise[0]
assert 0.5 < local_ratio < 2

# --- Density of states per site from a random-sign start ------------------------
signs = rng.choice([-1.0, 1.0], size=(1, 48, 48, 48)) / 48**1.5
dos = spectrum(chebyshev_moments(alloy(48), signs, 128), grid)[0]


def speckle_factor(index, size=10, samples=120, count=512):
    """Measured Var(A) over A^2 (integral of kernel squared)/(sites * dos)."""
    mu = chebyshev_moments(alloy(size, samples), plane_wave(size, index, samples), count)
    a = spectrum(mu, grid)
    mean, var = a.mean(axis=0), a.var(axis=0, ddof=1)
    use = mean > mean.max() / 2
    unit = mean**2 * kernel_square(grid, count) / (size**3 * dos)
    return var[use].sum() / unit[use].sum()


# The law is of leading order in kernel width over disorder width, and composition
# fluctuations add to it; the 35 % bands around 1 and 2 overlap only from 1.30 to 1.35.
factor_l, factor_generic = speckle_factor((5, 5, 5)), speckle_factor((1, 3, 4))
assert abs(factor_l / 2 - 1) < 0.35 and abs(factor_generic - 1) < 0.35

# --- Million-site alloy ---------------------------------------------------------
BIG, COUNT = 100, 256
n_sites = BIG**3
big_alloy = alloy(BIG)
fine = np.linspace(CENTRE - 0.995 * HALF, CENTRE + 0.995 * HALF, 2001)
variance = X_PD * (1 - X_PD) * SPLIT**2
skew = X_PD * (1 - X_PD) * (1 - 2 * X_PD) * SPLIT**3
results = {}
for name, index, e_k in (('Gamma', (0, 0, 0), 12 * HOP), ('L', (BIG // 2,) * 3, 0.0)):
    start = plane_wave(BIG, index)
    clock = time.perf_counter()
    mu = chebyshev_moments(big_alloy, start, COUNT)
    seconds = time.perf_counter() - clock
    m1, m2, m3 = mu[0, 1], (1 + mu[0, 2]) / 2, (mu[0, 3] + 3 * mu[0, 1]) / 4
    central = (CENTRE + HALF * m1, HALF**2 * (m2 - m1**2),
               HALF**3 * (m3 - 3 * m1 * m2 + 2 * m1**3))
    expected = (X_PD * SPLIT + e_k, variance, skew - variance * e_k)
    assert np.allclose(central, expected, rtol=0, atol=(0.006, 0.006, 0.03))
    widths = [peak_and_fwhm(fine, spectrum(mu[:, :m], fine)[0]) for m in (64, 128, 256)]
    results[name] = (mu, central, expected, widths, seconds)

mu_l = results['L'][0]
deviation = np.sqrt(np.mean((spectrum(mu_l[:, :64], grid)[0] - reference)**2))
per_site = noise[-1] * cell_sizes[-1]**3
predicted = np.sqrt(per_site / n_sites + noise[-1] / SAMPLES)
assert deviation < 3 * predicted
peak_l = results['L'][3][-1][0]
dos_peak = np.interp(peak_l, grid, dos)
relative = np.sqrt(2 * kernel_square(peak_l, COUNT) / (n_sites * dos_peak))
sites_one_percent = 2 * kernel_square(peak_l, COUNT) / (dos_peak * 0.01**2)

# --- Neglected effects: species-dependent hopping -------------------------------
medium = alloy(48)
amp = np.where(medium > 0, AMP_PD, AMP_AG)
wide = np.linspace(WIDE_CENTRE - 0.995 * WIDE_HALF, WIDE_CENTRE + 0.995 * WIDE_HALF, 2001)
hop_change = {}
for name, index in (('Gamma', (0, 0, 0)), ('L', (24, 24, 24))):
    pair = []
    for a in (None, amp):
        start = plane_wave(48, index)
        clock = time.perf_counter()
        mu = chebyshev_moments(medium, start, COUNT, WIDE_HALF, WIDE_CENTRE, a)
        if a is None:
            medium_seconds = time.perf_counter() - clock
        pair.append(peak_and_fwhm(wide, spectrum(mu, wide, WIDE_HALF, WIDE_CENTRE)[0]))
    hop_change[name] = (pair[1][0] - pair[0][0], pair[1][1] - pair[0][1])
time_growth = (results['L'][4] / n_sites) / (medium_seconds / 48**3)
assert time_growth < (BIG / 48)**3  # a quadratic method would reach this factor

# --- Neglected effects: thermal bond disorder, spin-orbit, sp-d repulsion -------
TEMP, DEBYE, MASS_U = 300.0, 250.0, 107.0  # rough Debye temperature and mean mass
u_m = np.sqrt(3 * const.hbar**2 * TEMP / (MASS_U * const.atomic_mass * const.k * DEBYE**2))
u_nm, bond_nm = u_m * 1e9, LATTICE_NM / np.sqrt(2)
thermal = np.sqrt(12) * 5 * abs(HOP) * u_nm / bond_nm
bonds = np.array(hops) @ PRIMITIVE * LATTICE_NM
moved = bonds + u_nm * (rng.normal(size=(40000, 12, 3)) - rng.normal(size=(40000, 1, 3)))
hop_t = HOP * (bond_nm / np.linalg.norm(moved, axis=2))**5
for phase in (np.ones(12), (-1.0)**np.sum(hops, axis=1)):
    assert abs((hop_t @ phase).std() / thermal - 1) < 0.10
XI, MIX, GAP = 0.2, 1.0, 4.0  # rough spin-orbit constant, sp-d coupling, separation
repulsion = np.sqrt(GAP**2 / 4 + MIX**2) - GAP / 2

print(f"Pd fraction {X_PD:.2f}; level separation {SPLIT:.2f} eV; hopping {HOP:.2f} eV")
print(f"cubic constant {LATTICE_NM:.2f} nm; bond {bond_nm:.3f} nm; cell edge {BIG*bond_nm:.1f} nm")
print(f"sites {n_sites}; moments {COUNT}; sparse products {COUNT//2}")
print(f"scaling half-width {HALF:.3f} eV, centre {CENTRE:.3f} eV")
print(f"largest moment error against diagonalization, 216 sites: {worst:.1e}")
print(f"ring of 4: first finite-cell gap, moment 6: {ring_gap[6]:.6f} (formula {first_gap:.6f})")
for m in (64, 128, 256):
    print(f"kernel rms width at window centre, {m} moments: {1e3*kernel_rms(CENTRE, m):.1f} meV")
for name, (mu, central, expected, widths, seconds) in results.items():
    print(f"{name}: mean energy {central[0]:.4f} eV (ensemble {expected[0]:.4f} eV)")
    print(f"{name}: variance {central[1]:.4f} eV^2 (ensemble {expected[1]:.4f} eV^2)")
    print(f"{name}: third central moment {central[2]:.3f} eV^3 (ensemble {expected[2]:.3f} eV^3)")
    for m, (pos, fwhm) in zip((64, 128, 256), widths):
        print(f"{name}: {m} moments: main peak {pos:.3f} eV, raw FWHM {1e3*fwhm:.0f} meV")
    print(f"{name}: kernel rms width at peak, 256 moments: "
          f"{1e3*kernel_rms(widths[-1][0], 256):.1f} meV")
    print(f"{name}: largest |moment| beyond order {BIG+1}: {np.abs(mu[0, BIG+2:]).max():.1e}")
    print(f"{name}: run time {seconds:.2f} s, per product {1e3*seconds/(COUNT//2):.1f} ms")
for size, v in zip(cell_sizes, noise):
    print(f"L point, {size**3} sites, 64 moments: mean Var A {v:.3e} eV^-2")
print(f"exponent of Var A against number of sites: {slope:.3f}")
print(f"single-site start: Var ratio, 4096 to 512 sites: {local_ratio:.2f}")
print(f"noise factor c: L point {factor_l:.2f} (law 2), generic k {factor_generic:.2f} (law 1)")
print(f"million-site curve minus ensemble mean, rms: {deviation:.2e} 1/eV")
print(f"same, predicted from the 1/N law: {predicted:.2e} 1/eV")
print(f"density of states at L peak: {dos_peak:.3f} per eV and site")
print(f"leading-order estimate of relative noise at L peak, 256 moments, million sites: {100*relative:.2f} %")
print(f"leading-order estimate of sites for 1 % noise at L peak, 256 moments: {sites_one_percent:.2e}")
print(f"time per site and product, million sites over {48**3} sites: {time_growth:.2f}")
print(f"operations: Chebyshev {14*n_sites*COUNT/2:.1e}, dense reduction {4/3*n_sites**3:.1e}")
print(f"memory: Chebyshev {7*8*n_sites/1e6:.0f} MB, dense matrix {8*n_sites**2/1e12:.0f} TB")
print(f"neglected: Pd-Pd over Ag-Ag hopping {AMP_RATIO**2:.2f} (rough)")
for name, (shift, extra) in hop_change.items():
    print(f"  {name}: peak shift {1e3*shift:.0f} meV, FWHM change {1e3*extra:.0f} meV")
print(f"neglected: thermal displacement {1e3*u_nm:.1f} pm per axis at {TEMP:.0f} K "
      f"(Debye {DEBYE:.0f} K, mass {MASS_U:.0f} u)")
print(f"  thermal rms energy {thermal:.3f} eV against alloy rms {np.sqrt(variance):.3f} eV")
print(f"neglected: spin-orbit splitting {2.5*XI:.2f} eV from constant {XI:.1f} eV (rough)")
print(f"neglected: sp-d repulsion {repulsion:.2f} eV from coupling {MIX:.1f} eV, gap {GAP:.1f} eV (rough)")
print("done: every assertion held")
```

Output:

```
Pd fraction 0.30; level separation 2.00 eV; hopping -0.20 eV
cubic constant 0.40 nm; bond 0.283 nm; cell edge 28.3 nm
sites 1000000; moments 256; sparse products 128
scaling half-width 2.626 eV, centre 0.200 eV
largest moment error against diagonalization, 216 sites: 7.4e-15
ring of 4: first finite-cell gap, moment 6: 0.005376 (formula 0.005376)
kernel rms width at window centre, 64 moments: 125.9 meV
kernel rms width at window centre, 128 moments: 63.7 meV
kernel rms width at window centre, 256 moments: 32.0 meV
Gamma: mean energy -1.8008 eV (ensemble -1.8000 eV)
Gamma: variance 0.8394 eV^2 (ensemble 0.8400 eV^2)
Gamma: third central moment 2.687 eV^3 (ensemble 2.688 eV^3)
Gamma: 64 moments: main peak -2.086 eV, raw FWHM 159 meV
Gamma: 128 moments: main peak -2.086 eV, raw FWHM 83 meV
Gamma: 256 moments: main peak -2.089 eV, raw FWHM 45 meV
Gamma: kernel rms width at peak, 256 moments: 15.8 meV
Gamma: largest |moment| beyond order 101: 4.8e-01
Gamma: run time 4.49 s, per product 35.1 ms
L: mean energy 0.5992 eV (ensemble 0.6000 eV)
L: variance 0.8394 eV^2 (ensemble 0.8400 eV^2)
L: third central moment 0.673 eV^3 (ensemble 0.672 eV^3)
L: 64 moments: main peak 0.093 eV, raw FWHM 438 meV
L: 128 moments: main peak 0.090 eV, raw FWHM 310 meV
L: 256 moments: main peak 0.088 eV, raw FWHM 261 meV
L: kernel rms width at peak, 256 moments: 32.0 meV
L: largest |moment| beyond order 101: 7.7e-03
L: run time 4.32 s, per product 33.7 ms
L point, 512 sites, 64 moments: mean Var A 1.752e-03 eV^-2
L point, 4096 sites, 64 moments: mean Var A 1.785e-04 eV^-2
L point, 13824 sites, 64 moments: mean Var A 5.502e-05 eV^-2
exponent of Var A against number of sites: -1.055
single-site start: Var ratio, 4096 to 512 sites: 0.92
noise factor c: L point 1.47 (law 2), generic k 0.82 (law 1)
million-site curve minus ensemble mean, rms: 9.19e-04 1/eV
same, predicted from the 1/N law: 1.30e-03 1/eV
density of states at L peak: 0.469 per eV and site
leading-order estimate of relative noise at L peak, 256 moments, million sites: 0.62 %
leading-order estimate of sites for 1 % noise at L peak, 256 moments: 3.90e+05
time per site and product, million sites over 110592 sites: 1.51
operations: Chebyshev 1.8e+09, dense reduction 1.3e+18
memory: Chebyshev 56 MB, dense matrix 8 TB
neglected: Pd-Pd over Ag-Ag hopping 1.50 (rough)
  Gamma: peak shift 131 meV, FWHM change -2 meV
  L: peak shift -12 meV, FWHM change -43 meV
neglected: thermal displacement 8.1 pm per axis at 300 K (Debye 250 K, mass 107 u)
  thermal rms energy 0.099 eV against alloy rms 0.917 eV
neglected: spin-orbit splitting 0.50 eV from constant 0.2 eV (rough)
neglected: sp-d repulsion 0.24 eV from coupling 1.0 eV, gap 4.0 eV (rough)
done: every assertion held
```
